Acoustic activity: how a chiral crystal turns the plane of a shear wave

The result

A shear wave travels along the threefold axis of a crystal of the trigonal tellurium kind. Call the axis z, the shear modulus for this wave C, the mass density ρ, the wavenumber q and the angular frequency ω. First-order spatial dispersion adds one real constant d to the elastic response. To first order in d:

(a) The two linearly polarised shear waves, degenerate for d = 0, are replaced by two circular waves with ρv² = C ± dq, where v = ω/q.

(b) A linearly polarised wave keeps its linear polarisation, but its plane turns by the angle τ = dq²/(2C) per unit length.

(c) At fixed C, d and ρ, τ = dρω²/(2C²), so the rotation grows as ω².

Conventions

Displacements are real parts of U exp[i(qz − ωt)] with q > 0 and ω > 0. Repeated indices are summed. Angles are counted from x towards y, with x, y, z right-handed. A positive τ means that the plane turns from x towards y as z increases.

The crystal is a model. It is assumed to have a threefold screw axis along z and twofold axes normal to it, but no inversion centre and no mirror plane.

FIRST DERIVATION: CONTINUUM WAVES AND THEIR EIGENMODES

Step 1. Let the stress depend on the displacement gradient and on the next derivative:

σ_ij = C_ijkl ∂_l u_k + d_ijklm ∂_m ∂_l u_k.

For a plane wave each derivative ∂_m becomes iq_m. The elastic tensor is thereby replaced by

C_ijkl(q) = C_ijkl + i d_ijklm q_m,

and Newton's law ρ ∂²u_i/∂t² = ∂_j σ_ij becomes

ρω² U_i = C_ijkl(q) q_j q_l U_k.

Step 2. Symmetry restricts d_ijklm. Real fields require real coefficients. A lossless medium requires C_ijkl(q) to be Hermitian under exchange of the pairs ij and kl, so d_ijklm = −d_klijm. Inversion reverses the sign of a tensor with five indices, so d_ijklm vanishes in a crystal with an inversion centre.

Step 3. Put q along z. The wave equation becomes ρω² U = q² Γ U with the Hermitian matrix Γ_ik = C_izkz + i q d_izkzz. Γ must be unchanged by a third of a turn about z. This has three consequences:

- The elements that couple z to x and y form a transverse vector. A third of a turn leaves no nonzero transverse vector unchanged, so these elements vanish.
- The real symmetric part in the xy plane must be a multiple of the unit matrix. Call the multiple C.
- The imaginary antisymmetric part in the xy plane is unchanged by any rotation about z, so it survives.

With d = d_yzxzz, the transverse block is

Γ = [ C, −idq ; idq, C ].

The twofold axis along x reverses y and z. The element d_yzxzz has one index y and three indices z, so it keeps its sign and is allowed. A mirror plane normal to x would reverse the sign of its single index x and force d = 0. The lack of an inversion centre is therefore not sufficient for activity along the axis. The same reflection turns the crystal into its mirror image, which has the constant −d.

Step 4. Try the vector (1, is) with s = +1 or −1. The first row of Γ gives C − idq·(is) = C + s dq. The second row gives idq + isC = is(C + s dq). Hence (1, is) is an eigenvector and

ρv² = C + s dq.

The real displacement is u_x = cos φ, u_y = −s sin φ with φ = qz − ωt. Its length is constant and its direction is the angle −sφ, so each eigenmode is circular. This is statement (a).

Step 5. A source fixes ω, and the two modes then have different wavenumbers. Each obeys

ρω² = C q_s² + s d q_s³.

Let q₀ = ω√(ρ/C) be the wavenumber for d = 0, and write q_s = q₀ + δ_s. To first order in d, 2C q₀ δ_s + s d q₀³ = 0, so

q_s = q₀ − s d q₀²/(2C).

Step 6. Launch both modes with equal amplitude. With phases φ₊ and φ₋,

u_x = cos φ₊ + cos φ₋ = 2 cos[(φ₊ + φ₋)/2] cos θ,
u_y = −sin φ₊ + sin φ₋ = 2 cos[(φ₊ + φ₋)/2] sin θ,

where θ = (φ₋ − φ₊)/2 = (q₋ − q₊)z/2. Both components share one oscillating factor, so the motion at each z is linear, along the direction θ. Inserting the wavenumbers gives

θ = τz, τ = d q₀²/(2C).

This is statement (b). Substituting q₀² = ρω²/C gives statement (c).

SECOND DERIVATION: A LATTICE IN WHICH ONE SHEAR DRIVES THE OTHER

This route starts from an energy between atomic layers. It finds the rotation first, without circular modes, and obtains the splitting from it.

Step 1. Stack rigid layers along z with spacing a. A patch of area S in each layer has mass M, and layer n moves in its plane by (x_n, y_n). Let e_n be the relative shift of layer n + 1 against layer n. Take the energy

V = Σ_n { (K/2) e_n² + G [e_n+1,x e_n,y − e_n+1,y e_n,x] }.

The first term resists shear. The second compares the directions of successive shears. For G > 0 it lowers the energy when the shear turns from x towards y by less than half a turn from one layer to the next. A reflection x → −x reverses its sign, so G carries the handedness.

V depends on relative shifts alone, so a common displacement costs no energy. It is also unchanged by any rotation about z and by a step from one layer to the next. It is therefore unchanged by the threefold screw operation, which combines the two.

Step 2. Differentiate V to obtain the forces:

M ẍ_n = K(x_n+1 − 2x_n + x_n−1) − G(y_n+2 − 2y_n+1 + 2y_n−1 − y_n−2),
M ÿ_n = K(y_n+1 − 2y_n + y_n−1) + G(x_n+2 − 2x_n+1 + 2x_n−1 − x_n−2).

Step 3. Identify the macroscopic constants. The density is ρ = M/(Sa). A uniform shear gradient γ gives a relative shift aγ and a force Kaγ on the area S, so C = Ka/S. For displacements that vary slowly from layer to layer, the G bracket in the second equation tends to 2a³ ∂³x/∂z³. Dividing that equation by Sa gives

ρ ∂²y/∂t² = C ∂²y/∂z² + d ∂³x/∂z³, d = 2Ga²/S.

This is the same d as in σ_yz = C ∂u_y/∂z + d ∂²u_x/∂z².

Step 4. Start with a wave polarised along x:

x_n = A cos φ_n, φ_n = kna − ωt.

At zeroth order in G the first equation of motion requires Mω² = K [2 sin(ka/2)]². At first order this wave acts as a force on y. Inserting x_n into the G bracket gives the force

GA [2 sin(ka)] [2 − 2 cos(ka)] sin φ_n.

The force has the frequency and wavenumber of a free y wave, so it drives y in resonance and the response grows with distance. Try y_n = B n cos φ_n. The K term becomes

−K [2 sin(ka/2)]² B n cos φ_n − 2KB sin(ka) sin φ_n.

Its first part balances M ÿ_n. Its second part must cancel the driving force, which fixes

B/A = (2G/K) [1 − cos(ka)].

A free y wave could be added. It is excluded by two conditions: y = 0 at layer 0 at all times, and no y wave arrives from larger n.

Step 5. The response y_n has the same phase as x_n, so the motion stays linear and its direction has turned by the small angle nB/A. Now take the turned direction at layer n as a new x axis. The energy is the same in the new axes and from the new starting layer, so the next layers add the same angle. To first order in G the plane therefore turns at the constant rate

τ = B/(Aa) = (2G/(Ka)) [1 − cos(ka)].

For ka → 0 the bracket tends to k²a²/2, so τ → Gak²/K. Since d/(2C) = Ga/K,

τ = dk²/(2C).

This is statement (b). In the same limit Mω² = Kk²a², which is ρω² = Ck², and statement (c) follows.

Step 6. Recover the splitting. Combine the displacements into ψ = u_x + iu_y. The turning wave is

ψ = A exp(iτz) cos(kz − ωt)
= (A/2) exp{i[(k + τ)z − ωt]} + (A/2) exp{−i[(k − τ)z − ωt]}.

The two equations of motion combine into one equation for ψ that is linear with complex coefficients independent of time. The parts varying as exp(−iωt) and exp(iωt) must therefore satisfy it separately. Each part has constant modulus, so each is a circular wave. Their wavenumbers are k + τ and k − τ, and to first order

ρv² = Ck²/(k ± τ)² = C ∓ 2Cτ/k = C ∓ dk.

In the first-order term k may be replaced by the wavenumber of the mode itself. This gives statement (a). The upper sign belongs to the wave whose displacement turns from x towards y along z, which is the mode s = −1 of the first derivation.

WORKED EXAMPLE

Consider a delay line in which a shear wave of frequency 10 GHz travels 0.1 mm along the axis. All material parameters are assumed for the model: density 6000 kg/m³, modulus C = 24 GPa, layer spacing a = 0.2 nm and coupling ratio G/K = 0.05.

1. Activity constant: d = 2(G/K)aC = 0.480 N/m.
2. Wavelength without activity: 2π/q₀ = 200 nm.
3. Relative shift of ρv² for each circular mode: dq₀/C = 6.28 × 10⁻⁴, with opposite signs for the two modes.
4. Rotation rate: τ = 565 degrees per mm.
5. Rotation over the whole path: 56.5 degrees.

A receiver that responds to x displacement alone registers the fraction cos(τL) = 0.551 of the amplitude launched along x. The path for a quarter turn is π/(2τ) = 0.159 mm. At 20 GHz the rate is 2260 degrees per mm, four times as large at twice the frequency.

The direction of travel matters for an echo measurement. The equations of motion contain time through second derivatives alone, so reversing time in a solution gives another solution. The reversed wave travels towards smaller z and has the same plane at each z. If a reflector returns the wave without changing its plane, the echo therefore unwinds the rotation and reaches the source in its original plane. In this arrangement the angle has to be read in transmission.

WHAT EACH ROUTE ASSUMES

The first route assumes:
- a linear, lossless continuum whose elastic response is expanded to first order in q;
- propagation along a threefold axis, with no symmetry that forces d = 0;
- a fixed frequency and first order in dq/C.

It needs no model of the forces between atoms, and it leaves the value of d open.

The second route assumes:
- rigid layers with harmonic coupling and the stated energy V, which is unchanged by every rotation about z and not just by a third of a turn;
- 2|G| < K, so that every wave on the stack has a positive ω²;
- first order in G, and ka → 0 in the final formula.

It expresses d through the layer coupling as d = 2Ga²/S. Before the limit ka → 0 is taken, it also gives the rotation per layer as (2G/K)[1 − cos(ka)] = GMω²/K². Within this model, and to first order in G, the ω² law therefore holds at shorter wavelengths too.